**Conversion probability of a trapped precursor: formula against master equation**

A trapped molecule reacts at rate $k_r$ or desorbs at rate $k_d$, and its conversion probability is $P=1/[1+R\exp(-\Delta/k_BT)]$. Here $\Delta$ is the desorption barrier minus the reaction barrier, $R$ is the desorption prefactor divided by the reaction prefactor, and $T$ is the surface temperature. The program propagates the populations of the trapped, reacted and desorbed states with a matrix exponential and asserts that the reacted fraction agrees with the formula at seven temperatures. A root search on the propagated result gives half conversion at 503.98 K for $\Delta=0.3$ eV and $R=1000$, in agreement with $\Delta/(k_B\ln R)$. Random waiting times test the competition and the lifetime at 450 K, and finite differences test the slope and the apparent activation energy. Further assertions cover the 10 and 90 per cent points, the changed values of $\Delta$ and $R$, and a common change of both barriers and both prefactors. With the inverse prefactor ratio, $P$ stays above one half throughout the temperature scan. When the product can revert, its fraction is 0.1884 after 40 trapped-state lifetimes and has vanished to the printed digits after 2000.

## Numerical check

```python
# Result under test: a thermalized trapped precursor that either reacts
# (rate k_r) or desorbs (rate k_d) converts with probability
#     P(T) = 1 / (1 + R exp(-Delta / (k_B T))),
# R = nu_d / nu_r (prefactor ratio), Delta = E_d - E_r (barrier difference),
# and P = 1/2 at T_half = Delta / (k_B ln R).
# Energies are in eV, temperatures in K, rates in 1/s.
# The independent road is the master equation for the populations
# (trapped, reacted, desorbed), propagated by a matrix exponential.
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq

KB = constants.k / constants.e
HARTREE = constants.physical_constants["Hartree energy in eV"][0]

E_R, E_D = 0.5, 0.8
NU_R, NU_D = 1.0e12, 1.0e15
MODEL = (E_R, E_D, NU_R, NU_D)
delta = E_D - E_R
ratio = NU_D / NU_R


def rates(temp, model=MODEL):
    e_r, e_d, nu_r, nu_d = model
    return (nu_r * np.exp(-e_r / (KB * temp)),
            nu_d * np.exp(-e_d / (KB * temp)))


def propagate(k_r, k_d, k_back, time):
    """Populations at a given time, starting from the trapped state."""
    generator = np.array([[-(k_r + k_d), k_back, 0.0],
                          [k_r, -k_back, 0.0],
                          [k_d, 0.0, 0.0]])
    return expm(generator * time) @ np.array([1.0, 0.0, 0.0])


def master_probability(temp, model=MODEL):
    """Reacted fraction after the trapped state has emptied."""
    k_r, k_d = rates(temp, model)
    return propagate(k_r, k_d, 0.0, 40.0 / (k_r + k_d))[1]


def master_temperature(target, model=MODEL):
    """Temperature at which the master equation gives the target."""
    return brentq(lambda t: master_probability(t, model) - target,
                  200.0, 2000.0, xtol=1e-9)


def formula_probability(temp):
    return 1.0 / (1.0 + ratio * np.exp(-delta / (KB * temp)))


# Conversion probability: formula against master equation
table_temps = [300.0, 400.0, 450.0, 500.0, 550.0, 600.0, 800.0]
for temp in table_temps:
    assert abs(master_probability(temp) - formula_probability(temp)) < 1e-9

# Half-conversion temperature: closed form against root search
t_half = delta / (KB * np.log(ratio))
t_half_master = master_temperature(0.5)
assert abs(t_half - t_half_master) < 1e-5
assert abs(t_half_master - 504.0) < 0.5

# Random waiting times: the earlier of two independent events wins
rng = np.random.default_rng(12345)
samples = 400000
t_random = 450.0
kr_random, kd_random = rates(t_random)
wait_r = rng.exponential(1.0 / kr_random, samples)
wait_d = rng.exponential(1.0 / kd_random, samples)
p_random = np.mean(wait_r < wait_d)
life_random = np.mean(np.minimum(wait_r, wait_d))
life_formula = 1.0 / (kr_random + kd_random)
assert abs(p_random - formula_probability(t_random)) < 0.004  # 5 sigma
assert abs(life_random / life_formula - 1.0) < 0.01  # over 5 sigma

# Common barrier shift and common prefactor change leave P unchanged
shifted = (E_R + 0.4, E_D + 0.4, NU_R / 100.0, NU_D / 100.0)
p_shifted = master_probability(t_random, shifted)
assert abs(p_shifted - master_probability(t_random)) < 1e-9
life_shifted = 1.0 / sum(rates(t_random, shifted))
assert life_shifted > 100.0 * life_formula

# Monotonic fall, high-temperature limit, and the inverse ratio
scan = np.geomspace(200.0, 1.0e5, 80)
p_scan = np.array([master_probability(t) for t in scan])
assert np.all(np.diff(p_scan) < 0.0)
p_limit = 1.0 / (1.0 + ratio)
assert abs(master_probability(1.0e9) / p_limit - 1.0) < 1e-4
inverse = (E_R, E_D, NU_D, NU_R)
p_inverse_min = min(master_probability(t, inverse) for t in scan)
assert p_inverse_min > 0.5

# Effective free-energy barriers cross at the master-equation temperature
free_r = E_R - KB * t_half_master * np.log(NU_R / NU_R)
free_d = E_D - KB * t_half_master * np.log(NU_D / NU_R)
assert abs(free_r - free_d) < 1e-7

# Slope by finite difference, at the midpoint and away from it
step = 0.2
for temp in (t_half, 600.0):
    numeric = (master_probability(temp + step)
               - master_probability(temp - step)) / (2.0 * step)
    p = formula_probability(temp)
    analytic = -p * (1.0 - p) * delta / (KB * temp**2)
    assert abs(numeric / analytic - 1.0) < 1e-4
slope_half = -np.log(ratio) / (4.0 * t_half)
slope_numeric = (master_probability(t_half + step)
                 - master_probability(t_half - step)) / (2.0 * step)
assert abs(slope_numeric / slope_half - 1.0) < 1e-4

# Width of the crossover
t_90 = delta / (KB * np.log(9.0 * ratio))
t_10 = delta / (KB * np.log(ratio / 9.0))
assert abs(t_90 - master_temperature(0.9)) < 1e-5
assert abs(t_10 - master_temperature(0.1)) < 1e-5


# Apparent activation energy -d ln P / d beta by finite difference
def apparent_energy(temp):
    beta = 1.0 / (KB * temp)
    shift = 1e-3
    upper = np.log(master_probability(1.0 / (KB * (beta + shift))))
    lower = np.log(master_probability(1.0 / (KB * (beta - shift))))
    return -(upper - lower) / (2.0 * shift)


for temp in (t_half, 450.0, 600.0):
    expected = -delta * (1.0 - formula_probability(temp))
    assert abs(apparent_energy(temp) - expected) < 1e-6

# Sensitivity: master-equation root against the closed form
variants = []
for d_var, r_var in ((0.25, 1000.0), (0.35, 1000.0),
                     (0.30, 500.0), (0.30, 2000.0)):
    model = (E_R, E_R + d_var, NU_R, NU_R * r_var)
    t_var = master_temperature(0.5, model)
    assert abs(t_var - d_var / (KB * np.log(r_var))) < 1e-5
    variants.append((d_var, r_var, t_var))

# Reversible product: the product fraction finally drains away
kr_half, kd_half = rates(t_half)
k_back = 0.1 * kr_half
lifetime = 1.0 / (kr_half + kd_half)
early = propagate(kr_half, kd_half, k_back, 40.0 * lifetime)[1]
late = propagate(kr_half, kd_half, k_back, 2000.0 * lifetime)[1]
assert early < 0.5 and abs(late) < 1e-6

print(f"reaction barrier E_r = {E_R:.2f} eV")
print(f"desorption barrier E_d = {E_D:.2f} eV")
print(f"barrier difference Delta = {delta:.2f} eV")
print(f"reaction prefactor nu_r = {NU_R:.1e} 1/s")
print(f"desorption prefactor nu_d = {NU_D:.1e} 1/s")
print(f"prefactor ratio R = {ratio:.0f} (no unit)")
print(f"ln R = {np.log(ratio):.4f} (no unit)")
print(f"Boltzmann constant = {KB:.6e} eV/K")
print(f"k_B T_half = {KB * t_half:.5f} eV")
print(f"k_B T_half = {KB * t_half / HARTREE:.6f} hartree")
print(f"T_half, closed form = {t_half:.2f} K")
print(f"T_half, master equation = {t_half_master:.2f} K")
print(f"reaction rate at T_half = {kr_half:.3e} 1/s")
print(f"desorption rate at T_half = {kd_half:.3e} 1/s")
print(f"trapped lifetime at T_half = {lifetime:.3e} s")
print(f"entropy advantage k_B ln R = {KB * np.log(ratio):.4e} eV/K")
print(f"free barrier, reaction, at T_half = {free_r:.4f} eV")
print(f"free barrier, desorption, at T_half = {free_d:.4f} eV")
for temp in table_temps:
    print(f"P at {temp:.0f} K = {master_probability(temp):.4f} (no unit)")
print(f"P from random waiting times at 450 K = {p_random:.4f} (no unit)")
print(f"number of random trials = {samples} (no unit)")
print(f"lifetime at 450 K, random times = {life_random:.3e} s")
print(f"lifetime at 450 K, formula = {life_formula:.3e} s")
print(f"P at 450 K, shifted model = {p_shifted:.4f} (no unit)")
print(f"lifetime at 450 K, shifted model = {life_shifted:.3e} s")
print(f"high-temperature limit of P = {p_limit:.6f} (no unit)")
print(f"smallest P in scan, inverse ratio = {p_inverse_min:.4f} (no unit)")
print(f"slope dP/dT at T_half = {slope_half:.5f} 1/K")
print(f"temperature for P = 0.9: {t_90:.1f} K")
print(f"temperature for P = 0.1: {t_10:.1f} K")
print(f"apparent energy at T_half = {apparent_energy(t_half):.4f} eV")
print(f"apparent energy at 600 K = {apparent_energy(600.0):.4f} eV")
for d_var, r_var, t_var in variants:
    print(f"T_half for Delta {d_var:.2f} eV, R {r_var:.0f}: {t_var:.1f} K")
print(f"return rate in reversible case = {k_back:.3e} 1/s")
print(f"reversible product, 40 lifetimes = {early:.4f} (no unit)")
print(f"reversible product, 2000 lifetimes = {abs(late):.4f} (no unit)")
print("no test failed")
```

Output:

```
reaction barrier E_r = 0.50 eV
desorption barrier E_d = 0.80 eV
barrier difference Delta = 0.30 eV
reaction prefactor nu_r = 1.0e+12 1/s
desorption prefactor nu_d = 1.0e+15 1/s
prefactor ratio R = 1000 (no unit)
ln R = 6.9078 (no unit)
Boltzmann constant = 8.617333e-05 eV/K
k_B T_half = 0.04343 eV
k_B T_half = 0.001596 hartree
T_half, closed form = 503.98 K
T_half, master equation = 503.98 K
reaction rate at T_half = 1.000e+07 1/s
desorption rate at T_half = 1.000e+07 1/s
trapped lifetime at T_half = 5.000e-08 s
entropy advantage k_B ln R = 5.9526e-04 eV/K
free barrier, reaction, at T_half = 0.5000 eV
free barrier, desorption, at T_half = 0.5000 eV
P at 300 K = 0.9910 (no unit)
P at 400 K = 0.8576 (no unit)
P at 450 K = 0.6961 (no unit)
P at 500 K = 0.5137 (no unit)
P at 550 K = 0.3594 (no unit)
P at 600 K = 0.2487 (no unit)
P at 800 K = 0.0720 (no unit)
P from random waiting times at 450 K = 0.6964 (no unit)
number of random trials = 400000 (no unit)
lifetime at 450 K, random times = 2.765e-07 s
lifetime at 450 K, formula = 2.769e-07 s
P at 450 K, shifted model = 0.6961 (no unit)
lifetime at 450 K, shifted model = 8.360e-01 s
high-temperature limit of P = 0.000999 (no unit)
smallest P in scan, inverse ratio = 0.9990 (no unit)
slope dP/dT at T_half = -0.00343 1/K
temperature for P = 0.9: 382.4 K
temperature for P = 0.1: 739.1 K
apparent energy at T_half = -0.1500 eV
apparent energy at 600 K = -0.2254 eV
T_half for Delta 0.25 eV, R 1000: 420.0 K
T_half for Delta 0.35 eV, R 1000: 588.0 K
T_half for Delta 0.30 eV, R 500: 560.2 K
T_half for Delta 0.30 eV, R 2000: 458.0 K
return rate in reversible case = 1.000e+06 1/s
reversible product, 40 lifetimes = 0.1884 (no unit)
reversible product, 2000 lifetimes = 0.0000 (no unit)
no test failed
```
